# Energy of a symmetry-projected Slater determinant as a single group sum: a numerical check

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
# Result under test. G: finite group commuting with H; Phi: Slater determinant.
# P = (d/|G|) sum_R chi(R)* R. Then <P Phi|H|P Phi>/<P Phi|P Phi> =
# sum_R chi* Hk(R) / sum_R chi* n(R), n = <Phi|R Phi>, Hk = <Phi|H R Phi>.
# Hk = n*h[rho], rho = D C (C^+ S D C)^-1 C^+ per spin if n != 0; a paired-orbital
# cofactor form holds always. C: occupied AO coefficients, S: AO overlap,
# D(R): AO matrix of R, w = <Phi|P|Phi>. System: square H4, 6-31G, group C4v
# (D4h labels). Independent road: explicit vectors in the full-CI space.
import numpy as np
from scipy.linalg import eigh, expm
from scipy.constants import physical_constants
from pyscf import gto, scf
from pyscf.fci import direct_spin1, cistring, spin_op
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
det = np.linalg.det
side = 1.5
xy = 0.5*side*np.array([[1, 1], [-1, 1], [-1, -1], [1, -1]], float)
mol = gto.M(atom=[('H', (x, y, 0.)) for x, y in xy], basis='6-31g', verbose=0)
nao, ne = mol.nao, (2, 2)
S = mol.intor('int1e_ovlp')
h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
eri = mol.intor('int2e')
Enuc = mol.energy_nuc()

names = ['E', 'C4', 'C2', 'C4^3', 'sv_xz', 'sv_yz', 'sd_13', 'sd_24']
g = np.array([[[1, 0], [0, 1]], [[0, -1], [1, 0]], [[-1, 0], [0, -1]], [[0, 1], [-1, 0]],
              [[1, 0], [0, -1]], [[-1, 0], [0, 1]], [[0, 1], [1, 0]], [[0, -1], [-1, 0]]], float)
chi = {'A1g': [1]*8, 'A2g': [1, 1, 1, 1, -1, -1, -1, -1], 'B1g': [1, -1, 1, -1, 1, 1, -1, -1],
       'B2g': [1, -1, 1, -1, -1, -1, 1, 1], 'Eu': [2, 0, -2, 0, 0, 0, 0, 0]}
chi = {k: np.array(v, float) for k, v in chi.items()}
oned = ['A1g', 'A2g', 'B1g', 'B2g']
D = np.zeros((8, nao, nao))
for r in range(8):
    for i in range(4):
        j = int(np.argmin(np.linalg.norm(xy - g[r] @ xy[i], axis=1)))
        D[r, 2*j, 2*i] = D[r, 2*j+1, 2*i+1] = 1
    assert np.allclose(D[r].T @ S @ D[r], S, atol=1e-12) and np.allclose(D[r].T @ h @ D[r], h, atol=1e-10)
    assert abs(np.trace(g[r]) - chi['Eu'][r]) < 1e-12
for a in range(8):
    for b in range(8):
        c = [k for k in range(8) if np.allclose(g[k], g[a] @ g[b])][0]
        assert np.allclose(D[c], D[a] @ D[b])
        assert all(chi[x][c] == chi[x][a]*chi[x][b] for x in oned)

def two(a, b, c, d):
    return np.einsum('pqrs,p,q,r,s', eri, a, b, c, d)

def kernel_paired(C, Dr):
    zeta, prs = 1.0, []
    for sp in range(2):
        U, sg, Vh = np.linalg.svd(C[sp].conj().T @ S @ Dr @ C[sp])
        zeta = zeta*det(U)*det(Vh)
        A, B = (C[sp] @ U).conj(), Dr @ C[sp] @ Vh.conj().T
        prs += [(sp, A[:, i], B[:, i], sg[i]) for i in range(2)]
    sg = np.array([p[3] for p in prs])
    t = Enuc*sg.prod()
    for i, (si, ai, bi, _) in enumerate(prs):
        t = t + (ai @ h @ bi)*np.delete(sg, i).prod()
        for j in range(i):
            sj, aj, bj, _ = prs[j]
            v = two(ai, bi, aj, bj) - (two(ai, bj, aj, bi) if si == sj else 0)
            t = t + v*np.delete(sg, [i, j]).prod()
    return zeta*sg.prod(), zeta*t

def kernel_density(C, Dr):
    M = [c.conj().T @ S @ Dr @ c for c in C]
    rho = [Dr @ c @ np.linalg.inv(m) @ c.conj().T for c, m in zip(C, M)]
    rt = rho[0] + rho[1]
    e = Enuc + np.trace(h @ rt) + 0.5*np.einsum('pqrs,qp,sr', eri, rt, rt)
    e = e - 0.5*sum(np.einsum('pqrs,sp,qr', eri, r, r) for r in rho)
    return det(M[0])*det(M[1]), e, rt

# full-CI space in the Loewdin basis
ev, U = np.linalg.eigh(S)
Sh, Sm = U @ np.diag(ev**0.5) @ U.T, U @ np.diag(ev**-0.5) @ U.T
hL = np.ascontiguousarray(Sm @ h @ Sm)
eL = np.ascontiguousarray(np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, Sm, Sm, Sm, Sm, optimize=True))
occ = [[i for i in range(nao) if (int(s) >> i) & 1] for s in cistring.make_strings(range(nao), 2)]
ns = len(occ); dim = ns*ns
addr, h0 = direct_spin1.pspace(hL, eL, nao, ne, np=dim)
H = np.zeros((dim, dim)); H[np.ix_(addr, addr)] = h0
v = np.cos(np.arange(dim)**1.5)
hv = direct_spin1.contract_2e(direct_spin1.absorb_h1e(hL, eL, nao, ne, .5), v.reshape(ns, ns), nao, ne)
assert np.allclose(np.asarray(hv).ravel(), H @ v, atol=1e-9)
H += Enuc*np.eye(dim)
R = []
for Dr in D:
    W = np.array([[det(Dr[np.ix_(I, J)]) for J in occ] for I in occ])
    R.append(np.kron(W, W))
for r in (1, 4):
    assert abs(H @ R[r] - R[r] @ H).max() < 1e-9
P = {k: chi[k][0]/8*sum(x*Rr for x, Rr in zip(chi[k], R)) for k in chi}
for p in P.values():
    assert abs(p @ p - p).max() < 1e-12 and abs(p - p.T).max() < 1e-12
def civec(C):
    m = [np.array([det((Sh @ c)[I, :]) for I in occ]) for c in C]
    return np.outer(m[0], m[1]).ravel()
def s2(c):
    return spin_op.spin_square0((c/np.linalg.norm(c)).reshape(ns, ns), nao, ne)[0]
fci = {}
for k, p in P.items():
    lam, Q = np.linalg.eigh(p); Q = Q[:, lam > 0.5]
    e, u = np.linalg.eigh(Q.T @ H @ Q)
    fci[k] = (e[0], s2(Q @ u[:, 0]))

def project(C):
    c = civec(C)
    ks = [kernel_paired(C, Dr) for Dr in D]
    n = np.array([k[0] for k in ks]); Hk = np.array([k[1] for k in ks])
    for r in range(8):
        assert abs(n[r] - np.vdot(c, R[r] @ c)) < 1e-10
        assert abs(Hk[r] - np.vdot(c, H @ (R[r] @ c))) < 1e-9
    assert abs(Hk[3] - np.conj(Hk[1])) < 1e-10
    w, E = {}, {}
    for k in chi:
        w[k] = (chi[k][0]/8*chi[k] @ n).real
        if w[k] > 1e-8:
            E[k] = (chi[k] @ Hk/(chi[k] @ n)).real
            psi = P[k] @ c
            assert abs(E[k] - (np.vdot(psi, H @ psi)/np.vdot(psi, psi)).real) < 1e-8
            assert E[k] > fci[k][0] - 1e-9
    assert abs(sum(w.values()) - 1) < 1e-10
    assert abs(sum(w[k]*E[k] for k in E) - np.vdot(c, H @ c).real) < 1e-7
    return c, n, Hk, w, E

def dm(c):
    return c @ np.linalg.inv(c.T @ S @ c) @ c.T
rhf = scf.RHF(mol); rhf.conv_tol = 1e-12
rhf.kernel(2*dm(np.array([np.ones(nao), np.repeat(np.sign(xy[:, 0]), 2)]).T))
at = np.repeat(np.eye(4), 2, axis=0)
uhf = scf.UHF(mol); uhf.conv_tol = 1e-12
uhf.kernel(np.array([dm(at[:, [0, 2]]), dm(at[:, [1, 3]])]))
assert rhf.converged and uhf.converged
CR = [rhf.mo_coeff[:, :2]]*2
CU = [uhf.mo_coeff[0][:, :2], uhf.mo_coeff[1][:, :2]]
cR, nR, HR, wR, ER = project(CR)
cU, nU, HU, wU, EU = project(CU)
assert abs(HR[0] - rhf.e_tot) < 1e-9 and abs(HU[0] - uhf.e_tot) < 1e-9
assert abs(nR[1]) < 1e-10 and abs(nU[1]) < 1e-10
assert np.allclose(nR[[2, 4, 5]], 1, atol=1e-8) and np.allclose(nU[[2, 6, 7]], [1, -1, -1], atol=1e-8)
assert sorted(ER) == ['A1g', 'B1g'] and sorted(EU) == ['A2g', 'B1g']
assert all(abs(wR[k] - .5) < 1e-8 for k in ER) and all(abs(wU[k] - .5) < 1e-8 for k in EU)
ex = CR[0][:, 1]; ey = D[1] @ ex; Kxy = two(ex, ey, ex, ey)
phi, ea = CU[0].T; eb = D[1] @ ea
assert np.allclose(D[2] @ phi, phi, atol=1e-6) and np.allclose(D[2] @ ea, -ea, atol=1e-6)
assert np.allclose(D[1] @ dm(CU[0]) @ D[1].T, dm(CU[1]), atol=1e-6)
s = phi @ S @ D[1] @ phi; Kab = two(ea, eb, ea, eb)
assert abs(ER['B1g'] - (rhf.e_tot - Kxy)) < 1e-7 and abs(ER['A1g'] - (rhf.e_tot + Kxy)) < 1e-7
assert abs(EU['B1g'] - (uhf.e_tot + s*s*Kab)) < 1e-7 and abs(EU['A2g'] - (uhf.e_tot - s*s*Kab)) < 1e-7
assert np.allclose((R[1] @ cU).reshape(ns, ns), -cU.reshape(ns, ns).T, atol=1e-6)
S2A, S2B, S2U = s2(P['A2g'] @ cU), s2(P['B1g'] @ cU), uhf.spin_square()[0]
assert abs(S2A - 2) < 1e-6 and abs(0.5*(S2A + S2B) - S2U) < 1e-6
assert EU['A2g'] < EU['B1g'] and fci['B1g'][0] < fci['A2g'][0]
assert abs(fci['B1g'][1]) < 1e-6 and abs(fci['A2g'][1] - 2) < 1e-6

# fully broken determinants
arg = np.outer(np.arange(nao) + 1, np.arange(nao) + 2)
def broken(t, im=0.0):
    out = []
    for c, f in zip(CU, (np.sin(arg), np.cos(arg))):
        kap = f - f.T + (1j*im*(f + f.T) if im else 0)
        out.append(Sm @ expm(t*kap) @ Sh @ c)
    return out
def generic(C):
    c, n, Hk, w, E = project(C)
    for r in range(8):
        nd, e, _ = kernel_density(C, D[r])
        assert abs(nd - n[r]) < 1e-11 and abs(nd*e - np.vdot(c, H @ (R[r] @ c))) < 1e-9
    roots = eigh(np.einsum('r,rjk->jk', Hk, g)/4, np.einsum('r,rjk->jk', n, g)/4, eigvals_only=True)
    V = np.array([Rr @ c for Rr in R]).T
    noci = eigh(V.conj().T @ H @ V, V.conj().T @ V, eigvals_only=True)
    assert np.allclose(noci, sorted([E[k] for k in oned] + 2*list(roots)), atol=1e-7)
    assert roots[0] + 1e-6 < E['Eu'] < roots[1] - 1e-6
    assert abs(n[4] - n[5]) > 1e-5 and abs(n[6] - n[7]) > 1e-5
    return c, n, Hk, w, E, roots
tG = 0.2; CG = broken(tG)
cG, nG, HG, wG, EG, roots = generic(CG)
cC, nC, HC, _, _, _ = generic(broken(tG, 0.5))
EC = {}
for lam in (1j, -1j):
    ch = np.conj(lam**np.arange(4))
    EC[lam] = (ch @ HC[:4]/(ch @ nC[:4])).real
    psi = cC.copy()
    for mu in (1, -1, -lam):
        psi = R[1] @ psi - mu*psi
    assert abs(EC[lam] - (np.vdot(psi, H @ psi)/np.vdot(psi, psi)).real) < 1e-8
assert abs(EC[1j] - EC[-1j]) > 1e-5

# non-commuting operator V = sum 1/|r - atom 1|
with mol.with_rinv_origin(mol.atom_coord(0)):
    V1 = mol.intor('int1e_rinv')
Vbar = sum(Dr.T @ V1 @ Dr for Dr in D)/8
rhos = [kernel_density(CG, Dr)[2] for Dr in D]
def single(V):
    return chi['B1g'] @ (nG*np.array([np.trace(V @ r) for r in rhos]))/(chi['B1g'] @ nG)
psi = P['B1g'] @ cG
Vpsi = direct_spin1.contract_1e(np.ascontiguousarray(Sm @ V1 @ Sm), psi.reshape(ns, ns), nao, ne)
Vtrue = psi @ np.asarray(Vpsi).ravel()/(psi @ psi)
assert abs(single(Vbar) - Vtrue) < 1e-9 and abs(single(V1) - Vtrue) > 1e-4

# singular limit of the C4 kernel
lim = [kernel_density(broken(t), D[1])[:2] for t in (1e-4, 5e-5)]
power = np.log2(abs(lim[0][0]/lim[1][0]))
errs = [abs(a*b - HU[1]) for a, b in lim]
assert abs(power - 4) < 0.02 and errs[0] < 1e-3 and 0.4 < errs[1]/errs[0] < 0.6

print(f"side = {side} Angstrom, 6-31G, AOs = {nao}, CI dimension = {dim}")
print(f"E_nuc = {Enuc:.6f} Eh; 1 Eh = {EV:.6f} eV")
print(f"E_RHF = {rhf.e_tot:.6f} Eh, E_UHF = {uhf.e_tot:.6f} Eh, <S2>_UHF = {S2U:.4f}")
print("R: RHF n, Hk/Eh | UHF n, Hk/Eh")
for r in range(8):
    print(f"{names[r]:6s} {nR[r]:+.6f} {HR[r]:+.6f} | {nU[r]:+.6f} {HU[r]:+.6f}")
print(f"RHF K_xy = {Kxy:.6f} Eh = {Kxy*EV:.4f} eV")
for k in ER:
    print(f"RHF {k}: w = {wR[k]:.6f}, E = {ER[k]:.6f} Eh")
print(f"UHF s = {s:.6f}, s^2 = {s*s:.6f}, K_ab = {Kab:.6f} Eh, s^2 K_ab = {s*s*Kab:.6f} Eh")
print(f"UHF A2g: w = {wU['A2g']:.6f}, E = {EU['A2g']:.6f} Eh, <S2> = {S2A:.4f}")
print(f"UHF B1g: w = {wU['B1g']:.6f}, E = {EU['B1g']:.6f} Eh, <S2> = {S2B:.4f}")
print(f"UHF B1g quintet weight = {S2B/6:.4f}")
for k in fci:
    print(f"FCI lowest {k}: E = {fci[k][0]:.6f} Eh, <S2> = {abs(fci[k][1]):.4f}")
for lab, x in (("UHF-projected E(A2g)-E(B1g)", EU['A2g'] - EU['B1g']),
               ("FCI E(A2g)-E(B1g)", fci['A2g'][0] - fci['B1g'][0]),
               ("E_RHF - FCI B1g", rhf.e_tot - fci['B1g'][0]),
               ("RHF B1g - FCI B1g", ER['B1g'] - fci['B1g'][0]),
               ("UHF B1g - FCI B1g", EU['B1g'] - fci['B1g'][0]),
               ("UHF A2g - FCI A2g", EU['A2g'] - fci['A2g'][0])):
    print(f"{lab} = {x:+.6f} Eh = {x*EV:+.4f} eV")
print(f"broken determinant t = {tG}; R: n, h/Eh, n*h/Eh")
for r in range(8):
    print(f"{names[r]:6s} {nG[r]:+.6f} {HG[r]/nG[r]:+.6f} {HG[r]:+.6f}")
for k in EG:
    print(f"broken {k}: w = {wG[k]:.6f}, E = {EG[k]:.6f} Eh")
print(f"broken Eu roots = {roots[0]:.6f}, {roots[1]:.6f} Eh")
print(f"complex det., C4 eigenvalue +i: {EC[1j]:.6f} Eh, -i: {EC[-1j]:.6f} Eh")
print(f"V on B1g: two-sided {Vtrue:.6f}, single sum V {single(V1):.6f}, Vbar {single(Vbar):.6f} Eh")
for t, (a, b) in zip((1e-4, 5e-5), lim):
    print(f"t = {t:.0e}: n(C4) = {a:.4e}, h = {b:.4e} Eh, n*h = {a*b:.6f} Eh")
print(f"power of t in n(C4) = {power:.3f}; error ratio on halving t = {errs[1]/errs[0]:.3f}")
print("every check passed")
```

Output:

```
side = 1.5 Angstrom, 6-31G, AOs = 8, CI dimension = 784
E_nuc = 1.910052 Eh; 1 Eh = 27.211386 eV
E_RHF = -1.901392 Eh, E_UHF = -2.032802 Eh, <S2>_UHF = 1.3067
R: RHF n, Hk/Eh | UHF n, Hk/Eh
E      +1.000000 -1.901392 | +1.000000 -2.032802
C4     +0.000000 +0.057043 | +0.000000 -0.004532
C2     +1.000000 -1.901392 | +1.000000 -2.032802
C4^3   +0.000000 +0.057043 | +0.000000 -0.004532
sv_xz  +1.000000 -1.901392 | -0.000000 +0.004532
sv_yz  +1.000000 -1.901392 | -0.000000 +0.004532
sd_13  +0.000000 +0.057043 | -1.000000 +2.032802
sd_24  +0.000000 +0.057043 | -1.000000 +2.032802
RHF K_xy = 0.057043 Eh = 1.5522 eV
RHF A1g: w = 0.500000, E = -1.844350 Eh
RHF B1g: w = 0.500000, E = -1.958435 Eh
UHF s = 0.832666, s^2 = 0.693333, K_ab = 0.006536 Eh, s^2 K_ab = 0.004532 Eh
UHF A2g: w = 0.500000, E = -2.037334 Eh, <S2> = 2.0000
UHF B1g: w = 0.500000, E = -2.028271 Eh, <S2> = 0.6133
UHF B1g quintet weight = 0.1022
FCI lowest A1g: E = -1.980124 Eh, <S2> = 0.0000
FCI lowest A2g: E = -2.047736 Eh, <S2> = 2.0000
FCI lowest B1g: E = -2.063621 Eh, <S2> = 0.0000
FCI lowest B2g: E = -1.888786 Eh, <S2> = 0.0000
FCI lowest Eu: E = -1.935178 Eh, <S2> = 2.0000
UHF-projected E(A2g)-E(B1g) = -0.009063 Eh = -0.2466 eV
FCI E(A2g)-E(B1g) = +0.015885 Eh = +0.4323 eV
E_RHF - FCI B1g = +0.162228 Eh = +4.4145 eV
RHF B1g - FCI B1g = +0.105186 Eh = +2.8622 eV
UHF B1g - FCI B1g = +0.035350 Eh = +0.9619 eV
UHF A2g - FCI A2g = +0.010402 Eh = +0.2830 eV
broken determinant t = 0.2; R: n, h/Eh, n*h/Eh
E      +1.000000 -1.095197 -1.095197
C4     -0.000000 -2024.002522 +0.000840
C2     +0.420861 -1.734408 -0.729944
C4^3   -0.000000 -2024.002522 +0.000840
sv_xz  +0.004507 -4.620924 -0.020825
sv_yz  +0.031035 -3.054092 -0.094783
sd_13  -0.390485 -1.748492 +0.682760
sd_24  -0.407574 -1.745731 +0.711514
broken A1g: w = 0.082293, E = -0.827526 Eh
broken A2g: w = 0.272922, E = -1.420793 Eh
broken B1g: w = 0.281808, E = -1.480044 Eh
broken B2g: w = 0.073408, E = -0.539688 Eh
broken Eu: w = 0.289570, E = -0.630682 Eh
broken Eu roots = -0.729096, -0.521351 Eh
complex det., C4 eigenvalue +i: -0.539370 Eh, -i: -0.620002 Eh
V on B1g: two-sided 2.129130, single sum V 1.962957, Vbar 2.129130 Eh
t = 1e-04: n(C4) = -8.3773e-18, h = 5.4076e+14 Eh, n*h = -0.004530 Eh
t = 5e-05: n(C4) = -5.2333e-19, h = 8.6577e+15 Eh, n*h = -0.004531 Eh
power of t in n(C4) = 4.001; error ratio on halving t = 0.500
every check passed
```
